# Haar-uniform quaternion rotations for the nonlocal energy in variational Monte Carlo: a numerical check

```python
"""Random rotations for the nonlocal pseudopotential energy in VMC.
Result under test: a sphere rule turned by R(q), q a normalized vector of
four normal numbers, is unbiased. With R = Rz(alpha) Ry(beta) Rz(gamma) and
uniformly drawn angles it has the bias sum_{L>0} F_L a_L c_L, where
  F_L = Legendre coefficients of the integrand averaged in azimuth about z,
  a_L = mean of P_L(cos beta) for beta uniform on [0, pi],
  c_L = sum_k w_k P_L(z component of rule point k).
Model: psi = exp(-ZETA r) + exp(-ZETA |r - D b|), b = bond direction,
channels l = 0, 1 of strength V0, V1 at radius RAD. Hartree atomic units.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.spatial.transform import Rotation
from scipy.special import eval_legendre

ZETA, D, RAD, V0, V1 = 1.0, 2.0, 1.0, 1.0, 0.5
LMAX, N = 30, 200000
rng = np.random.default_rng(7)
Z_AXIS = np.array([0.0, 0.0, 1.0])


def psi(u, bond):
    distance = np.linalg.norm(RAD * u - D * bond, axis=-1)
    return np.exp(-ZETA * RAD) + np.exp(-ZETA * distance)


def integrand(u, rhat, bond):
    return (V0 + 3 * V1 * (u @ rhat)) * psi(u, bond) / psi(rhat, bond)


def quat_product(p, q):
    vector = p[0] * q[1:] + q[0] * p[1:] + np.cross(p[1:], q[1:])
    return np.concatenate(([p[0] * q[0] - p[1:] @ q[1:]], vector))


def quat_matrix(q):
    w, x, y, z = np.moveaxis(q, -1, 0)
    rows = [[1 - 2*(y*y + z*z), 2*(x*y - w*z), 2*(x*z + w*y)],
            [2*(x*y + w*z), 1 - 2*(x*x + z*z), 2*(y*z - w*x)],
            [2*(x*z - w*y), 2*(y*z + w*x), 1 - 2*(x*x + y*y)]]
    return np.moveaxis(np.array(rows), (0, 1), (-2, -1))


def random_quaternions(count):
    q = rng.normal(size=(count, 4))
    return q / np.linalg.norm(q, axis=1)[:, None]


def rotate_rule(rotations, points):
    return np.einsum('nij,kj->nki', rotations, points)


# Rules with equal weights: octahedron, and icosahedron with a vertex on z
octa = np.vstack([np.eye(3), -np.eye(3)])
ring = 2 * np.pi * np.arange(5) / 5
upper = np.column_stack([2*np.cos(ring), 2*np.sin(ring), np.ones(5)])
upper /= np.sqrt(5)
icosa = np.vstack([Z_AXIS, upper, -Z_AXIS, -upper])
for points, degree in ((octa, 3), (icosa, 5)):
    cosines = np.clip(points @ points.T, -1, 1)
    # This mean is a sum of squares of all harmonic errors of degree L
    for L in range(1, degree + 1):
        assert abs(eval_legendre(L, cosines).mean()) < 1e-13
    assert eval_legendre(degree + 1, cosines).mean() > 0.1

# Quaternion algebra: matrix against q v q*, and composition of rotations
for p, q in zip(random_quaternions(20), random_quaternions(20)):
    v = rng.normal(size=3)
    conjugate = q * np.array([1, -1, -1, -1])
    turned = quat_product(quat_product(q, np.r_[0.0, v]), conjugate)
    assert np.allclose(turned, np.r_[0.0, quat_matrix(q) @ v], atol=1e-12)
    assert np.allclose(quat_matrix(quat_product(p, q)),
                       quat_matrix(p) @ quat_matrix(q), atol=1e-12)
    assert abs(np.linalg.norm(quat_product(p, q)) - 1) < 1e-12

# Under Haar sampling each matrix element is uniform on [-1, 1]
quats = random_quaternions(N)
rot_quat = quat_matrix(quats)
levels = (np.arange(N) + 0.5) / N


def distance_from_uniform(sample):
    return np.max(np.abs((np.sort(sample) + 1) / 2 - levels))


ks_quat = max(distance_from_uniform(rot_quat[:, i, j])
              for i in range(3) for j in range(3))
assert ks_quat < 2.4 / np.sqrt(N)
r33 = 2 * (quats[:, 0]**2 + quats[:, 3]**2) - 1
assert np.allclose(rot_quat[:, 2, 2], r33, atol=1e-12)

# Naively drawn Euler angles
angles = rng.random((N, 3)) * np.array([2*np.pi, np.pi, 2*np.pi])
rot_naive = Rotation.from_euler('ZYZ', angles).as_matrix()
ks_naive = distance_from_uniform(rot_naive[:, 2, 2])
assert ks_naive > 20 / np.sqrt(N)

# Fraction of images within 30 degrees of either pole
cap = np.cos(np.pi / 6)
cap_haar = 1 - cap
cap_axis = 2 * (np.pi / 6) / np.pi
cap_equator = quad(lambda b: 2 / np.pi**2 * np.arccos(
    min(1.0, cap / np.sin(b))), np.pi / 3, 2 * np.pi / 3)[0]
cap_octa = (cap_axis + 2 * cap_equator) / 3
for sample, expected in ((rot_quat[:, 2, 2], cap_haar),
                         (rot_quat[:, 2, 0], cap_haar),
                         (rot_naive[:, 2, 2], cap_axis),
                         (rot_naive[:, 2, 0], cap_equator)):
    error = np.sqrt(expected * (1 - expected) / N)
    assert abs(np.mean(np.abs(sample) > cap) - expected) < 4.5 * error
assert cap_equator < cap_haar < cap_octa < cap_axis
density_10 = 2 / (np.pi * np.sin(np.radians(10)))
density_90 = 2 / np.pi
for centre, expected in ((10, density_10), (90, density_90)):
    low, high = np.cos(np.radians([centre + 1, centre - 1]))
    band = (rot_naive[:, 2, 2] > low) & (rot_naive[:, 2, 2] < high)
    # Ten percent covers counting noise in a band two degrees wide
    assert abs(band.mean() / ((high - low) / 2) / expected - 1) < 0.10

# Legendre averages over uniformly drawn beta
nodes, node_weights = leggauss(80)
beta_fine = np.pi * (nodes + 1) / 2
a = np.array([eval_legendre(L, np.cos(beta_fine)) @ node_weights / 2
              for L in range(LMAX + 1)])
assert np.allclose(a[[2, 4, 6]], [1/4, 9/64, 25/256], atol=1e-12)
assert np.max(np.abs(a[1::2])) < 1e-12


def rule_moments(points):
    return np.array([eval_legendre(L, points[:, 2]).mean()
                     for L in range(LMAX + 1)])


def legendre_coefficients(values):
    return np.array([(2*L + 1) / 2 * node_weights
                     @ (values * eval_legendre(L, nodes))
                     for L in range(LMAX + 1)])


def predicted_bias(coefficients, points, cos_tilt=1.0):
    tilt = eval_legendre(np.arange(LMAX + 1), cos_tilt)
    terms = coefficients * a * rule_moments(points) * tilt
    return terms[1:].sum()


# Product grid over all rotations, with naive and Haar weights in beta
b_nodes, b_weights = leggauss(40)
beta = np.pi * (b_nodes + 1) / 2
turn = 2 * np.pi * np.arange(24) / 24
A, B, G = np.meshgrid(turn, beta, turn, indexing='ij')
grid_angles = np.column_stack([A.ravel(), B.ravel(), G.ravel()])
rot_grid = Rotation.from_euler('ZYZ', grid_angles).as_matrix()
naive_beta = b_weights / 2
haar_beta = b_weights * np.pi / 2 * np.sin(beta) / 2
w_naive, w_haar = [np.broadcast_to(w[None, :, None] / 24**2, A.shape).ravel()
                   for w in (naive_beta, haar_beta)]

# Sphere grid for plain angular integrals and for electron directions
s_nodes, s_weights = leggauss(24)
phi = 2 * np.pi * np.arange(32) / 32
T, P = np.meshgrid(s_nodes, phi, indexing='ij')
S = np.sqrt(1 - T**2)
sphere = np.column_stack([(S*np.cos(P)).ravel(), (S*np.sin(P)).ravel(),
                          T.ravel()])
w_sphere = np.repeat(s_weights / 2, 32) / 32

# Fixed electron, 60 degrees from a bond along z
rhat = np.array([np.sin(np.pi/3), 0.0, np.cos(np.pi/3)])
exact = w_sphere @ integrand(sphere, rhat, Z_AXIS)
line = np.column_stack([np.sqrt(1 - nodes**2), 0*nodes, nodes])
psi_line = psi(line, Z_AXIS)
F = legendre_coefficients((V0 + 3*V1*rhat[2]*nodes) * psi_line
                          / psi(rhat, Z_AXIS))
assert abs(F[0] - exact) < 1e-8
bias = {}
for name, points in (('octa', octa), ('icosa', icosa)):
    values = integrand(rotate_rule(rot_grid, points), rhat, Z_AXIS).mean(1)
    bias[name] = w_naive @ values - exact
    assert abs(w_haar @ values - exact) < 1e-7
    assert abs(bias[name] - predicted_bias(F, points)) < 1e-7
    if name == 'octa':
        sd_haar = np.sqrt(w_haar @ (values - exact)**2)
c_octa, c_icosa = rule_moments(octa), rule_moments(icosa)
leading = F[4] * a[4] * c_octa[4]
assert abs(c_octa[2]) < 1e-13 and abs(c_octa[4] - 7/12) < 1e-13
assert abs(leading - 21/256 * F[4]) < 1e-13
assert abs(bias['icosa']) < 0.5 * abs(bias['octa'])

# Monte Carlo with the two samplers
mc = {}
for name, rotations in (('quat', rot_quat), ('naive', rot_naive)):
    values = integrand(rotate_rule(rotations, octa), rhat, Z_AXIS).mean(1)
    mc[name] = (values.mean(), values.std(ddof=1) / np.sqrt(N))
assert abs(mc['quat'][0] - exact) < 4.5 * mc['quat'][1]
assert abs(mc['naive'][0] - exact - bias['octa']) < 4.5 * mc['naive'][1]
assert abs(mc['naive'][0] - exact) > 10 * mc['naive'][1]
assert abs(mc['quat'][1] * np.sqrt(N) / sd_haar - 1) < 0.02

# Average over electron directions with weight psi^2, bond tilted from z
norm = node_weights @ psi_line**2 / 2
s0 = node_weights @ psi_line / 2
s1 = 3 * node_weights @ (psi_line * nodes) / 2
shell = legendre_coefficients(psi_line * (V0*s0 + V1*s1*nodes) / norm)
cloud = rotate_rule(rot_grid, octa).reshape(-1, 3)
cloud_naive, cloud_haar = np.repeat(w_naive, 6)/6, np.repeat(w_haar, 6)/6
shell_energy = {}
for tilt in (0, 45, 90):
    chi = np.radians(tilt)
    bond = np.array([np.sin(chi), 0.0, np.cos(chi)])
    psi_cloud = psi(cloud, bond)
    weighted = np.column_stack([cloud_naive, cloud_haar]) * psi_cloud[:, None]
    local = np.array([(V0 + 3*V1*(cloud @ e)) @ weighted for e in sphere])
    psi_e = psi(sphere, bond)
    local /= psi_e[:, None]
    density = w_sphere * psi_e**2
    naive_mean, haar_mean = density @ local / density.sum()
    assert abs(haar_mean - shell[0]) < 1e-7
    formula = predicted_bias(shell, octa, np.cos(chi))
    assert abs(naive_mean - shell[0] - formula) < 1e-7
    shell_energy[tilt] = naive_mean
spread = max(shell_energy.values()) - min(shell_energy.values())
assert spread > 1e-5

ev = physical_constants['Hartree energy in eV'][0]
print(f"orbital exponent zeta = {ZETA:.1f} 1/bohr")
print(f"bond length D = {D:.1f} bohr; electron radius r = {RAD:.1f} bohr")
print(f"channel strengths v0 = {V0:.1f}, v1 = {V1:.1f} hartree")
print(f"electron angle from bond = {np.degrees(np.arccos(rhat[2])):.1f} deg")
print(f"number of random rotations per sampler = {N}")
print(f"largest CDF deviation, 9 elements of R(q) = {ks_quat:.5f}")
print(f"CDF deviation of R33, naive Euler = {ks_naive:.5f}")
print("Fraction within 30 deg of either pole:")
print(f"  Haar, any point = {cap_haar:.5f}")
print(f"  naive, point on z axis = {cap_axis:.5f}")
print(f"  naive, point on equator = {cap_equator:.5f}")
print(f"  naive, mean over octahedron = {cap_octa:.5f}")
print(f"naive/Haar density of z image at 10 deg = {density_10:.4f}")
print(f"naive/Haar density of z image at 90 deg = {density_90:.4f}")
print(f"a2, a4, a6 = {a[2]:.6f}, {a[4]:.6f}, {a[6]:.6f}")
print(f"octahedron c4, c6 = {c_octa[4]:.6f}, {c_octa[6]:.6f}")
print(f"icosahedron c6 = {c_icosa[6]:.6f}")
print("Fixed electron, bond along z:")
print(f"  exact nonlocal energy = {exact:.7f} hartree")
print(f"  F4 = {F[4]:.7f} hartree; F6 = {F[6]:.7f} hartree")
print(f"  leading L=4 bias, 6 points = {leading:.7f} hartree")
print(f"  full naive bias, 6 points = {bias['octa']:.7f} hartree")
print(f"  the same bias = {1000 * ev * bias['octa']:.3f} meV")
print(f"  full naive bias, 12 points = {bias['icosa']:.7f} hartree")
print(f"  Haar standard deviation, 6 points = {sd_haar:.7f} hartree")
print(f"  quaternion MC mean = {mc['quat'][0]:.7f} hartree")
print(f"  quaternion MC standard error = {mc['quat'][1]:.7f} hartree")
print(f"  naive MC mean = {mc['naive'][0]:.7f} hartree")
print(f"  naive MC standard error = {mc['naive'][1]:.7f} hartree")
print("Electron direction averaged with psi^2, 6 points:")
print(f"  exact shell energy, any tilt = {shell[0]:.7f} hartree")
print(f"  shell coefficient G4 = {shell[4]:.7f} hartree")
for tilt, energy in shell_energy.items():
    print(f"  tilt {tilt:2d} deg: naive energy = {energy:.7f} hartree")
    print(f"  tilt {tilt:2d} deg: bias = {energy - shell[0]:+.7f} hartree")
print(f"  false spread over these tilts = {spread:.7f} hartree")
print(f"  the same spread = {1000 * ev * spread:.3f} meV")
print("tests ok")
```

Running it gives:

```
orbital exponent zeta = 1.0 1/bohr
bond length D = 2.0 bohr; electron radius r = 1.0 bohr
channel strengths v0 = 1.0, v1 = 0.5 hartree
electron angle from bond = 60.0 deg
number of random rotations per sampler = 200000
largest CDF deviation, 9 elements of R(q) = 0.00312
CDF deviation of R33, naive Euler = 0.10495
Fraction within 30 deg of either pole:
  Haar, any point = 0.13397
  naive, point on z axis = 0.33333
  naive, point on equator = 0.08832
  naive, mean over octahedron = 0.16999
naive/Haar density of z image at 10 deg = 3.6661
naive/Haar density of z image at 90 deg = 0.6366
a2, a4, a6 = 0.250000, 0.140625, 0.097656
octahedron c4, c6 = 0.583333, 0.125000
icosahedron c6 = 0.440000
Fixed electron, bond along z:
  exact nonlocal energy = 0.9800366 hartree
  F4 = 0.0429186 hartree; F6 = 0.0074314 hartree
  leading L=4 bias, 6 points = 0.0035207 hartree
  full naive bias, 6 points = 0.0036695 hartree
  the same bias = 99.851 meV
  full naive bias, 12 points = 0.0003225 hartree
  Haar standard deviation, 6 points = 0.0126570 hartree
  quaternion MC mean = 0.9800645 hartree
  quaternion MC standard error = 0.0000283 hartree
  naive MC mean = 0.9836668 hartree
  naive MC standard error = 0.0000320 hartree
Electron direction averaged with psi^2, 6 points:
  exact shell energy, any tilt = 0.9861355 hartree
  shell coefficient G4 = 0.0250208 hartree
  tilt  0 deg: naive energy = 0.9882772 hartree
  tilt  0 deg: bias = +0.0021417 hartree
  tilt 45 deg: naive energy = 0.9853033 hartree
  tilt 45 deg: bias = -0.0008322 hartree
  tilt 90 deg: naive energy = 0.9868969 hartree
  tilt 90 deg: bias = +0.0007614 hartree
  false spread over these tilts = 0.0029739 hartree
  the same spread = 80.924 meV
tests ok
```
